# Starting inverse-overlap refinement from a sparse Frobenius minimizer: test program

```python
# Sparse approximate inverse M of an overlap matrix S by Frobenius minimization.
# Result under test: min ||I - S M||_F with a fixed sparsity pattern splits into
# one small least-squares problem per column; with R = I - S M every eigenvalue
# lam of S M obeys |1 - lam| <= ||R||; if ||R||_1 < 1, M starts a convergent
# refinement of linear solutions (r -> R r) and of the inverse (R -> R^2).
# S: overlap matrix, M: approximate inverse, R: residual matrix,
# eta: largest absolute column sum of R, eps: dropped column sum per step.
import math
import numpy as np
from scipy.integrate import quad

exponent = 0.4                 # bohr^-2
short_gap, long_gap = 1.8, 2.2  # bohr
overlap_cutoff = 7.0           # bohr
n_main, n_large = 200, 400


def chain_distances(n):
    gaps = np.where(np.arange(n - 1) % 2 == 0, short_gap, long_gap)
    x = np.concatenate(([0.0], np.cumsum(gaps)))
    return np.abs(x[:, None] - x[None, :])


def overlap_matrices(dist):
    full = np.exp(-0.5 * exponent * dist**2)
    return full, np.where(dist <= overlap_cutoff, full, 0.0)


def small_problem(S, allowed, j):
    cols = np.flatnonzero(allowed[:, j])
    rows = np.flatnonzero(np.any(S[:, cols] != 0.0, axis=1))
    rhs = (rows == j).astype(float)
    y = np.linalg.lstsq(S[np.ix_(rows, cols)], rhs, rcond=None)[0]
    return rows, cols, y


def sparse_inverse(S, allowed):
    M = np.zeros_like(S)
    for j in range(len(S)):
        _, cols, y = small_problem(S, allowed, j)
        M[cols, j] = y
    return M


def norm1(A):
    return np.linalg.norm(A, 1)


def half_width(A):
    i, j = np.nonzero(A)
    return int(np.max(np.abs(i - j)))


def drop_small(A, eps):
    out = A.copy()
    for j in range(A.shape[1]):
        size = np.abs(A[:, j])
        order = np.argsort(size)
        out[order[np.cumsum(size[order]) <= eps], j] = 0.0
    return out


# Overlap formula against quadrature along the chain axis
for d in (short_gap, long_gap, short_gap + long_gap):
    integral = quad(lambda x: math.sqrt(2 * exponent / math.pi)
                    * math.exp(-exponent * (x * x + (x - d)**2)),
                    -15, 20, epsabs=1e-12, limit=200)[0]
    assert abs(integral - math.exp(-0.5 * exponent * d * d)) < 1e-10

# Decoupling: one global constrained least-squares problem on a short chain
d_small = chain_distances(12)
S_small = overlap_matrices(d_small)[1]
allowed_small = d_small <= 5.0
free = np.flatnonzero(allowed_small.flatten(order="F"))
big = np.kron(np.eye(12), S_small)[:, free]
sol = np.linalg.lstsq(big, np.eye(12).flatten(order="F"), rcond=None)[0]
vec = np.zeros(144)
vec[free] = sol
global_gap = np.max(np.abs(vec.reshape((12, 12), order="F")
                           - sparse_inverse(S_small, allowed_small)))
assert global_gap < 1e-10

dist = chain_distances(n_main)
S_full, S = overlap_matrices(dist)
one = np.eye(n_main)
s_eig = np.linalg.eigvalsh(S)
assert s_eig[0] > 0
S_inv = np.linalg.inv(S)
print(f"exponent {exponent} bohr^-2; gaps {short_gap}, {long_gap} bohr; "
      f"overlap cutoff {overlap_cutoff} bohr; N = {n_main}")
print("overlaps at 1, 1, 2 steps:", *[f"{v:.5f}" for v in
      (S[0, 1], S[1, 2], S[0, 2])])
print(f"neglected overlap, 1-norm: {norm1(S_full - S):.2e}")
print(f"S eigenvalues: min {s_eig[0]:.5f}, max {s_eig[-1]:.5f}, "
      f"condition number {s_eig[-1] / s_eig[0]:.3f}")
print(f"global versus column solution, N=12, max difference: {global_gap:.1e}")

print("pattern radius (bohr), max entries/column, ||R||_F, ||R||_2, "
      "||R||_1, spectral radius of R")
inverses = {}
previous = np.inf
for radius in (3.0, 5.0, 7.0, 9.0):
    allowed = dist <= radius
    M = sparse_inverse(S, allowed)
    R = one - S @ M
    lam = np.linalg.eigvals(S @ M)
    rho = np.max(np.abs(1 - lam))
    fro, two = np.linalg.norm(R), np.linalg.norm(R, 2)
    assert rho <= min(two, norm1(R), fro) + 1e-10
    assert np.sum(np.abs(1 - lam)**2) <= fro**2 + 1e-10
    assert abs(np.sum(1 - lam) - fro**2) < 1e-9
    assert fro < previous
    previous = fro
    inverses[radius] = M
    print(f"  {radius:.0f}  {allowed.sum(axis=0).max()}  {fro:.5f}  "
          f"{two:.5f}  {norm1(R):.5f}  {rho:.5f}")

# Detailed case: radius 5 bohr
allowed = dist <= 5.0
M0 = inverses[5.0]
R0 = one - S @ M0
eta = norm1(R0)
assert eta < 1 < np.linalg.norm(R0)
lam = np.linalg.eigvals(S @ M0)
mid = n_main // 2
rows, cols, y = small_problem(S, allowed, mid)
r_mid = R0[:, mid]
assert abs(r_mid @ r_mid - r_mid[mid]) < 1e-12
for j in range(n_main):
    count = len(small_problem(S, allowed, j)[0])
    assert norm1(R0[:, [j]]) <= math.sqrt(count) * np.linalg.norm(R0[:, j]) + 1e-12
print(f"radius 5 bohr, column {mid} (from 0): least squares "
      f"{len(rows)} rows x {len(cols)} unknowns")
print("  row offsets:", *(cols - mid), " entries:", *[f"{v:.5f}" for v in y])
print("  exact inverse, same places:", *[f"{v:.5f}" for v in S_inv[cols, mid]])
print(f"  column residual: 2-norm {np.linalg.norm(r_mid):.5f}, its square "
      f"{r_mid @ r_mid:.6f}, 1-norm {np.sum(np.abs(r_mid)):.5f}")
print(f"eigenvalues of S M: min real {lam.real.min():.5f}, max real "
      f"{lam.real.max():.5f}, max |imag| {np.abs(lam.imag).max():.1e}")
print(f"largest asymmetry |M - M^T|: {np.max(np.abs(M0 - M0.T)):.5f}")
error0 = norm1(S_inv - M0)
bound0 = norm1(M0) * eta / (1 - eta)
assert error0 <= bound0
print(f"||M||_1 {norm1(M0):.5f}; error ||S^-1 - M||_1 {error0:.5f}, "
      f"computable bound {bound0:.5f}")

# Size dependence of the two certificates
dist_l = chain_distances(n_large)
S_l = overlap_matrices(dist_l)[1]
M_l = sparse_inverse(S_l, dist_l <= 5.0)
R_l = np.eye(n_large) - S_l @ M_l
ratio = np.linalg.norm(R_l) / np.linalg.norm(R0)
assert abs(ratio - math.sqrt(n_large / n_main)) < 0.02
assert abs(norm1(R_l) - eta) < 1e-10
print(f"N = {n_large}: ||R||_F {np.linalg.norm(R_l):.5f} (ratio {ratio:.5f}), "
      f"||R||_1 {norm1(R_l):.5f}")

# Refinement of a linear solution, alternating right-hand side
tol = 1e-10
b = (-1.0)**np.arange(n_main)
x = np.zeros(n_main)
r = b.copy()
steps = 0
steps_bound = math.ceil(math.log(tol) / math.log(eta))
while np.sum(np.abs(r)) > tol * np.sum(np.abs(b)):
    x = x + M0 @ r
    r = b - S @ x
    steps += 1
    assert np.sum(np.abs(r)) <= (eta**steps + 1e-13) * np.sum(np.abs(b))
    if steps in (1, 2, 5):
        print(f"linear refinement step {steps}: relative residual "
              f"{np.sum(np.abs(r)) / np.sum(np.abs(b)):.3e}, "
              f"bound {eta**steps:.3e}")
assert steps <= steps_bound
assert np.max(np.abs(x - np.linalg.solve(S, b))) < 1e-7
print(f"linear refinement to {tol:.0e}: {steps} steps, bound {steps_bound}")

# Newton-Schulz refinement without truncation
k_bound = math.ceil(math.log2(math.log(tol) / math.log(eta)))
M, width, s_width = M0.copy(), half_width(M0), half_width(S)
print(f"Newton-Schulz steps guaranteed to reach {tol:.0e}: {k_bound}; "
      f"half-width of S {s_width}")
print("step, ||R||_1, bound, half-width of M")
for k in range(k_bound + 1):
    R = one - S @ M
    size = norm1(R)
    assert np.max(np.abs(R - np.linalg.matrix_power(R0, 2**k))) < 1e-11
    assert size <= eta**(2**k) + 1e-12
    assert norm1(S_inv - M) <= norm1(M) * size / (1 - size) + 1e-11
    assert half_width(M) == width
    print(f"  {k}  {size:.3e}  {eta**(2**k):.3e}  {width}")
    if k < k_bound:
        M = M @ (one + R)
        width = min(n_main - 1, 2 * width + s_width)
assert size <= tol
print(f"final error ||S^-1 - M||_1: {norm1(S_inv - M):.2e}")

# Newton-Schulz with controlled dropping, two chain lengths
eps = 1e-6
delta = norm1(S) * eps
floor = 2 * delta / (1 + math.sqrt(1 - 4 * delta))  # stable form of lower root
print(f"dropping: eps {eps:.0e}, ||S||_1 {norm1(S):.5f}, delta {delta:.4e}, "
      f"limit of bound {floor:.4e}")
print("step, ||R||_1, max entries/column of M")
max_entries = []
for overlap, start in ((S, M0), (S_l, M_l)):
    unit = np.eye(len(overlap))
    M = start.copy()
    size = bound = norm1(unit - overlap @ M)
    for k in range(9):
        R = unit - overlap @ M
        new_size = norm1(R)
        if k > 0:
            assert new_size <= size**2 + delta + 1e-13
            bound = bound**2 + delta
            assert new_size <= bound + 1e-13
        size = new_size
        entries = int(np.count_nonzero(M, axis=0).max())
        if len(overlap) == n_main and k <= 6:
            print(f"  {k}  {size:.3e}  {entries}")
        if k < 8:
            M = drop_small(M @ (unit + R), eps)
    assert abs(bound - floor) < 1e-10
    max_entries.append(entries)
assert abs(max_entries[0] - max_entries[1]) <= 1
print(f"max entries/column after 8 steps: N={n_main}: {max_entries[0]}, "
      f"N={n_large}: {max_entries[1]}")

# Exact inverse cut to the 3 bohr pattern against the minimizer on that pattern
M_cut = np.where(dist <= 3.0, S_inv, 0.0)
R_cut = one - S @ M_cut
lam_cut = np.linalg.eigvals(S @ M_cut)
rho_cut = np.max(np.abs(1 - lam_cut))
R_min = one - S @ inverses[3.0]
assert np.linalg.norm(R_min) < np.linalg.norm(R_cut)
assert np.linalg.eigvalsh(M_cut)[0] < 0 and lam_cut.real.min() < 0
assert rho_cut > 1
final = {}
for name, start in (("cut inverse", M_cut), ("minimizer", inverses[3.0])):
    M = start.copy()
    for _ in range(6):
        M = M @ (2 * one - S @ M)
    final[name] = norm1(one - S @ M)
assert final["cut inverse"] > 1e3 and final["minimizer"] < 1e-6
print(f"3 bohr pattern, cut exact inverse: min eigenvalue of M "
      f"{np.linalg.eigvalsh(M_cut)[0]:.5f}, of S M {lam_cut.real.min():.5f}")
print(f"  ||R||_F {np.linalg.norm(R_cut):.5f}, spectral radius of R {rho_cut:.5f}")
print(f"  ||R||_1 after 6 Newton-Schulz steps: cut inverse "
      f"{final['cut inverse']:.2e}, minimizer {final['minimizer']:.2e}")

print("all assertions hold")
```

It prints:

```
exponent 0.4 bohr^-2; gaps 1.8, 2.2 bohr; overlap cutoff 7.0 bohr; N = 200
overlaps at 1, 1, 2 steps: 0.52309 0.37984 0.04076
neglected overlap, 1-norm: 5.53e-06
S eigenvalues: min 0.17701, max 1.98596, condition number 11.220
global versus column solution, N=12, max difference: 1.8e-15
pattern radius (bohr), max entries/column, ||R||_F, ||R||_2, ||R||_1, spectral radius of R
  3  3  4.03601  0.57916  0.65589  0.57916
  5  5  1.95540  0.30724  0.34617  0.30724
  7  7  0.89332  0.14452  0.16317  0.14452
  9  9  0.40411  0.06598  0.07439  0.06598
radius 5 bohr, column 100 (from 0): least squares 11 rows x 5 unknowns
  row offsets: -2 -1 0 1 2  entries: 0.27566 -0.73867 1.73078 -0.93734 0.23175
  exact inverse, same places: 0.47043 -0.91351 1.89746 -1.12495 0.47043
  column residual: 2-norm 0.13938, its square 0.019428, 1-norm 0.34617
eigenvalues of S M: min real 0.69276, max real 1.17778, max |imag| 6.6e-03
largest asymmetry |M - M^T|: 0.15750
||M||_1 4.15947; error ||S^-1 - M||_1 1.73755, computable bound 2.20228
N = 400: ||R||_F 2.77653 (ratio 1.41993), ||R||_1 0.34617
linear refinement step 1: relative residual 3.028e-01, bound 3.462e-01
linear refinement step 2: relative residual 9.242e-02, bound 1.198e-01
linear refinement step 5: relative residual 2.644e-03, bound 4.971e-03
linear refinement to 1e-10: 20 steps, bound 22
Newton-Schulz steps guaranteed to reach 1e-10: 5; half-width of S 3
step, ||R||_1, bound, half-width of M
  0  3.462e-01  3.462e-01  2
  1  1.007e-01  1.198e-01  7
  2  8.996e-03  1.436e-02  17
  3  7.981e-05  2.062e-04  37
  4  6.369e-09  4.253e-08  77
  5  2.523e-15  1.809e-15  157
final error ||S^-1 - M||_1: 4.56e-15
dropping: eps 1e-06, ||S||_1 1.98611, delta 1.9861e-06, limit of bound 1.9861e-06
step, ||R||_1, max entries/column of M
  0  3.462e-01  5
  1  1.007e-01  15
  2  8.995e-03  28
  3  8.071e-05  37
  4  1.203e-06  39
  5  1.197e-06  39
  6  1.197e-06  39
max entries/column after 8 steps: N=200: 39, N=400: 39
3 bohr pattern, cut exact inverse: min eigenvalue of M -0.14075, of S M -0.27953
  ||R||_F 8.59798, spectral radius of R 1.27953
  ||R||_1 after 6 Newton-Schulz steps: cut inverse 7.28e+06, minimizer 3.07e-15
all assertions hold
```
